# Depletion width in Ga2O3 beneath heavily doped p-type NiO: a numerical check

```python
# Result under test: the depletion width of a one-sided p+n junction,
#     W = sqrt(2 eps V / (q N_D)),
# for n-type Ga2O3 beneath heavily doped p-type NiO.
# eps: permittivity of Ga2O3; V: total potential drop (built-in + reverse bias);
# q: elementary charge; N_D: donor density; N_A: acceptor density in NiO.
# Lengths are in cm in the formulas and in micrometres in the Poisson solver.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq

q = const.e
eps0 = const.epsilon_0 / 100.0          # F/cm
UM = 1.0e4                              # micrometres per cm

# Given data
donors = 1.0e16                         # cm^-3
eps_r = 10.0
drop = 100.0                            # V
# Rough typical values, used only to size neglected effects
acceptors = 1.0e19                      # cm^-3
eps_r_nio = 12.0
eps_r_other_axis = 12.0
sheet_density = 3.0e12                  # cm^-2, positive interface charge
built_in = 1.6                          # V
interface_gap = 2.0                     # eV
mass_ratio = 0.28
breakdown_field = 8.0                   # MV/cm
temperature = 300.0                     # K
hot_temperature = 500.0                 # K


def thermal_voltage(kelvin):
    return const.k * kelvin / q


def sharp_width(density, voltage, permittivity=eps_r):
    """Depletion width in cm from the formula under test."""
    return np.sqrt(2 * permittivity * eps0 * voltage / (q * density))


def solve_poisson(density, voltage, kelvin):
    """Integrate Poisson's equation with mobile electrons from the neutral
    bulk until the potential drop is reached. State: potential (V), field
    (V/um), missing electrons per area divided by donor density (um)."""
    vt = thermal_voltage(kelvin)
    curvature = q * density / (eps_r * eps0) / UM**2     # V/um^2
    debye = np.sqrt(vt / curvature)                      # um

    def slope(x, state):
        depleted_fraction = -np.expm1(-state[0] / vt)
        return [state[1], curvature * depleted_fraction, depleted_fraction]

    def at_interface(x, state):
        return state[0] - voltage
    at_interface.terminal = True

    def at_90_percent(x, state):
        return state[0] + vt * np.log(0.9)

    def at_10_percent(x, state):
        return state[0] + vt * np.log(0.1)

    start = 1.0e-6 * vt
    result = solve_ivp(slope, (0.0, 1000.0), [start, start / debye, 0.0],
                       method="DOP853", rtol=1e-10, atol=1e-14,
                       dense_output=True,
                       events=[at_interface, at_90_percent, at_10_percent])
    assert result.status == 1
    x_interface = result.t_events[0][0]
    _, field, width = result.y_events[0][0]
    edge = result.t_events[2][0] - result.t_events[1][0]
    return width, field, edge, debye, x_interface, result.sol


# Test the width law, including its thermal correction, over several cases
vt = thermal_voltage(temperature)
for density, voltage in [(1e16, 100.0), (1e17, 100.0), (1e16, 10.0), (1e15, 1.0)]:
    counted = solve_poisson(density, voltage, temperature)[0]
    corrected = sharp_width(density, voltage - vt) * UM
    assert abs(counted / corrected - 1) < 1e-5
    excess = sharp_width(density, voltage) * UM / counted - 1
    assert abs(excess / (vt / (2 * voltage)) - 1) < 0.05

# Main result, peak field and potential profile
width = sharp_width(donors, drop)
peak_field = 2 * drop / width / 1e6                     # MV/cm
solved = solve_poisson(donors, drop, temperature)
solved_width, solved_field, edge, debye, x_interface, profile = solved
solved_peak = solved_field * UM / 1e6
mid_potential = profile(x_interface - width * UM / 2)[0]
assert abs(width * UM - 3.3) < 0.05
assert abs(solved_peak / peak_field - 1) < 1e-3
assert abs(mid_potential - drop / 4) < 2 * vt
hot_width = solve_poisson(donors, drop, hot_temperature)[0]


def layer_drop(density, thickness, permittivity, sheet=0.0):
    """Integrate a charge profile twice: outer edge to interface. In Ga2O3
    and NiO alike the field vanishes at the outer edge of the layer."""
    x = np.linspace(0.0, thickness, 401)
    charge = np.full_like(x, q * density)
    field = cumulative_trapezoid(charge, x, initial=0.0) / (permittivity * eps0)
    return trapezoid(field, x), field[-1]


def two_sided(sheet):
    """Width in Ga2O3, width in NiO, drop in NiO and peak field in NiO."""
    def nio_width(w):
        return (donors * w + sheet) / acceptors

    def mismatch(w):
        return (layer_drop(donors, w, eps_r)[0]
                + layer_drop(acceptors, nio_width(w), eps_r_nio)[0] - drop)
    w = brentq(mismatch, 1e-6, 1e-2, xtol=1e-15, rtol=1e-12)
    nio_drop, nio_field = layer_drop(acceptors, nio_width(w), eps_r_nio)
    return w, nio_width(w), nio_drop, nio_field / 1e6


# Finite doping of the NiO, without and with interface charge
share_ratio = eps_r * donors / (eps_r_nio * acceptors)
w_two, nio_w, nio_drop, nio_field = two_sided(0.0)
assert abs(w_two / (width / np.sqrt(1 + share_ratio)) - 1) < 1e-8
assert abs(nio_drop / (drop * share_ratio / (1 + share_ratio)) - 1) < 1e-6
w_sheet, _, nio_drop_sheet, nio_field_sheet = two_sided(sheet_density)

# Degeneracy: donor density against the effective density of states
mass = mass_ratio * const.m_e
states = 2 * (2 * np.pi * mass * const.k * temperature / const.h**2)**1.5 / 1e6
assert donors / states < 0.05

# Direct tunnelling from the NiO valence edge through the Ga2O3 gap (WKB)
width_m = width / 100
turning = width_m * (1 - np.sqrt(1 - interface_gap / drop))


def decay_rate(x):
    barrier = interface_gap - drop + drop * (1 - x / width_m)**2
    return 2 * np.sqrt(2 * mass * q * max(barrier, 0.0)) / const.hbar


# integrate over a dimensionless coordinate so that quad sees numbers near one
exponent = quad(lambda u: decay_rate(u * turning) * turning, 0.0, 1.0)[0]
triangular = (4 * np.sqrt(2 * mass) * (q * interface_gap)**1.5
              / (3 * const.hbar * q * peak_field * 1e8))
assert abs(exponent / triangular - 1) < 0.02
assert exponent > 50
assert breakdown_field / peak_field > 5

w_axis = sharp_width(donors, drop, eps_r_other_axis)
w_bias = sharp_width(donors, drop + built_in)


def percent(value, reference):
    return 100 * (value / reference - 1)


print("GIVEN")
print(f"donor density: {donors:.1e} cm^-3")
print(f"relative permittivity of Ga2O3: {eps_r:.0f}")
print(f"total potential drop: {drop:.0f} V")
print(f"elementary charge: {q:.4e} C")
print(f"vacuum permittivity: {eps0:.4e} F/cm")
print("RESULT")
print(f"permittivity of Ga2O3: {eps_r * eps0:.4e} F/cm")
print(f"2 eps V: {2 * eps_r * eps0 * drop:.4e} C/cm")
print(f"q N_D: {q * donors:.4e} C/cm^3")
print(f"W squared: {width**2:.4e} cm^2")
print(f"W: {width:.4e} cm = {width * UM:.3f} um")
print(f"donor sheet density N_D W: {donors * width:.3e} cm^-2")
print(f"peak field 2V/W: {peak_field:.3f} MV/cm")
print("POISSON EQUATION WITH MOBILE ELECTRONS")
print(f"thermal voltage at {temperature:.0f} K: {vt:.5f} V")
print(f"width from missing electrons: {solved_width:.4f} um")
print(f"sharp-edge W is larger by: {percent(width * UM, solved_width):.4f} %")
print(f"peak field: {solved_peak:.4f} MV/cm")
print(f"potential left at W/2: {mid_potential:.2f} V")
print(f"Debye length: {debye * 1000:.1f} nm")
print(f"edge, 10 to 90 % electrons: {edge * 1000:.0f} nm")
print(f"width at {hot_temperature:.0f} K: {hot_width:.4f} um")
print("FINITE NiO DOPING (rough inputs)")
print(f"acceptor density: {acceptors:.1e} cm^-3")
print(f"relative permittivity of NiO: {eps_r_nio:.0f}")
print(f"ratio r: {share_ratio:.2e}")
print(f"depleted NiO: {nio_w * 1e7:.2f} nm")
print(f"drop in NiO: {nio_drop:.3f} V")
print(f"field in NiO: {nio_field:.2f} MV/cm")
print(f"change of W: {percent(w_two, width):.3f} %")
print(f"added interface charge: {sheet_density:.1e} cm^-2")
print(f"then drop in NiO: {nio_drop_sheet:.2f} V")
print(f"then field in NiO: {nio_field_sheet:.2f} MV/cm")
print(f"then change of W: {percent(w_sheet, width):.2f} %")
print("OTHER NEGLECTED EFFECTS (rough inputs)")
print(f"permittivity along another axis: {eps_r_other_axis:.0f}")
print(f"W along that axis: {w_axis * UM:.2f} um")
print(f"change of W: {percent(w_axis, width):.1f} %")
print(f"built-in potential: {built_in:.1f} V")
print(f"reverse bias for the given drop: {drop - built_in:.1f} V")
print(f"W if {drop:.0f} V were the bias: {w_bias * UM:.3f} um")
print(f"change of W: {percent(w_bias, width):.2f} %")
print(f"electron mass: {mass_ratio:.2f} m_e")
print(f"effective density of states: {states:.2e} cm^-3")
print(f"N_D over density of states: {donors / states:.1e}")
print(f"assumed breakdown field: {breakdown_field:.0f} MV/cm")
print(f"breakdown over peak field: {breakdown_field / peak_field:.1f}")
print(f"interface gap: {interface_gap:.1f} eV")
print(f"tunnelling distance: {turning * 1e9:.1f} nm")
print(f"WKB exponent: {exponent:.0f}")
print(f"log10 of tunnelling probability: {-exponent / np.log(10):.0f}")
print("checks complete")
```

Output:

```
GIVEN
donor density: 1.0e+16 cm^-3
relative permittivity of Ga2O3: 10
total potential drop: 100 V
elementary charge: 1.6022e-19 C
vacuum permittivity: 8.8542e-14 F/cm
RESULT
permittivity of Ga2O3: 8.8542e-13 F/cm
2 eps V: 1.7708e-10 C/cm
q N_D: 1.6022e-03 C/cm^3
W squared: 1.1053e-07 cm^2
W: 3.3246e-04 cm = 3.325 um
donor sheet density N_D W: 3.325e+12 cm^-2
peak field 2V/W: 0.602 MV/cm
POISSON EQUATION WITH MOBILE ELECTRONS
thermal voltage at 300 K: 0.02585 V
width from missing electrons: 3.3241 um
sharp-edge W is larger by: 0.0129 %
peak field: 0.6015 MV/cm
potential left at W/2: 25.01 V
Debye length: 37.8 nm
edge, 10 to 90 % electrons: 130 nm
width at 500 K: 3.3238 um
FINITE NiO DOPING (rough inputs)
acceptor density: 1.0e+19 cm^-3
relative permittivity of NiO: 12
ratio r: 8.33e-04
depleted NiO: 3.32 nm
drop in NiO: 0.083 V
field in NiO: 0.50 MV/cm
change of W: -0.042 %
added interface charge: 3.0e+12 cm^-2
then drop in NiO: 0.30 V
then field in NiO: 0.95 MV/cm
then change of W: -0.15 %
OTHER NEGLECTED EFFECTS (rough inputs)
permittivity along another axis: 12
W along that axis: 3.64 um
change of W: 9.5 %
built-in potential: 1.6 V
reverse bias for the given drop: 98.4 V
W if 100 V were the bias: 3.351 um
change of W: 0.80 %
electron mass: 0.28 m_e
effective density of states: 3.72e+18 cm^-3
N_D over density of states: 2.7e-03
assumed breakdown field: 8 MV/cm
breakdown over peak field: 13.3
interface gap: 2.0 eV
tunnelling distance: 33.4 nm
WKB exponent: 171
log10 of tunnelling probability: -74
checks complete
```
